# Relative energy of two metal/GaAs terminations across the arsenic chemical-potential range: test program

```python
"""
Result under test: two metal/GaAs terminations whose excess (N_As - N_Ga) differs
by one atom per interface cell change their relative energy by the formation
enthalpy of GaAs (-0.74 eV) between the As-poor and the As-rich limit.

Symbols: gamma = interface energy per 1x1 cell, D = gamma(As-term.) - gamma(Ga-term.),
mu = chemical potential, dmu = mu_As - energy of solid As per atom, M = metal.
Supercell energies come from a layer-bond model with round parameters (eV per cell).
The independent road is a closed system: the atoms outside the supercell form the
lowest-energy mixture of bulk phases, and no chemical potential is used.
"""
import numpy as np
from scipy.optimize import linprog, brentq
from scipy.integrate import quad
from scipy.constants import k, e, atm

kB = k / e                                   # eV/K
ELEMENTS = ("Ga", "As", "M")
ATOMS_PER_LAYER = {"Ga": 1, "As": 1, "M": 2}
ONSITE = {"Ga": 0.0, "As": 0.0, "M": -4.8}
PAIR = {frozenset(("Ga", "As")): -3.27, frozenset(("M",)): -2.0,
        frozenset(("M", "As")): -2.0, frozenset(("M", "Ga")): -1.8}
E_Ga, E_As = -2.8, -3.0                      # elemental solids, eV per atom


def stack_energy(layers):
    """Total energy of a periodic stack of atomic layers."""
    total = 0.0
    for i, layer in enumerate(layers):
        above = layers[(i + 1) % len(layers)]
        total += ONSITE[layer] + PAIR[frozenset((layer, above))]
    return total


def count(layers):
    return np.array([ATOMS_PER_LAYER[s] * layers.count(s) for s in ELEMENTS], float)


def supercell(termination, repeats, metal_layers):
    other = "Ga" if termination == "As" else "As"
    return [termination] + [other, termination] * repeats + ["M"] * metal_layers


E_GaAs = stack_energy(["Ga", "As"])
E_M = stack_energy(["M"]) / ATOMS_PER_LAYER["M"]
H_f = E_GaAs - E_Ga - E_As
assert abs(H_f + 0.74) < 1e-12


def gamma(layers, dmu, mu_Ga_shift=0.0):
    """Interface energy from its definition; two equal interfaces per supercell."""
    mu_As = E_As + dmu
    mu = np.array([E_GaAs - mu_As + mu_Ga_shift, mu_As, E_M])
    return (stack_energy(layers) - count(layers) @ mu) / 2


# Bulk phases: (Ga, As, M) content and energy per formula unit
BASE = [((1, 0, 0), E_Ga), ((0, 1, 0), E_As), ((0, 0, 1), E_M), ((1, 1, 0), E_GaAs)]


def bulk_minimum(composition, phases=BASE):
    """Lowest energy of a phase mixture with the given atom numbers."""
    matrix = np.array([p[0] for p in phases], float).T
    res = linprog([p[1] for p in phases], A_eq=matrix, b_eq=composition,
                  bounds=(0, None), method="highs")
    assert res.success
    return res.fun, res.x


cell_As = supercell("As", 4, 5)
cell_Ga = supercell("Ga", 6, 7)
n_As, n_Ga = count(cell_As), count(cell_Ga)
x_As = (n_As[1] - n_As[0]) / 2
x_Ga = (n_Ga[1] - n_Ga[0]) / 2
raw_As_difference = (n_As[1] - n_Ga[1]) / 2
assert x_As - x_Ga == 1.0
assert raw_As_difference < 0                 # raw As counting gives the wrong sign

# Interface energy is independent of thickness only when GaAs is in equilibrium
for term in ("As", "Ga"):
    thin, thick = supercell(term, 3, 4), supercell(term, 9, 8)
    assert abs(gamma(thin, -0.3) - gamma(thick, -0.3)) < 1e-10
    assert abs(gamma(thin, -0.3, 0.1) - gamma(thick, -0.3, 0.1)) > 0.1

# Limits of mu_As as numerical derivatives of the reservoir energy
step = 0.1


def reservoir_mu_As(ga, arsenic):
    up = bulk_minimum([ga, arsenic + step, 0])[0]
    down = bulk_minimum([ga, arsenic - step, 0])[0]
    return (up - down) / (2 * step)


dmu_rich = reservoir_mu_As(1.0, 1.5) - E_As
dmu_poor = reservoir_mu_As(1.5, 1.0) - E_As
assert abs(dmu_rich) < 1e-6 and abs(dmu_poor - H_f) < 1e-6


def D(dmu):
    return gamma(cell_As, dmu) - gamma(cell_Ga, dmu)


def D_closed(total, phases=BASE):
    """Relative energy from two closed systems with the same total composition."""
    total = np.array(total, float)
    with_As = stack_energy(cell_As) + bulk_minimum(total - n_As, phases)[0]
    with_Ga = stack_energy(cell_Ga) + bulk_minimum(total - n_Ga, phases)[0]
    return (with_As - with_Ga) / 2


AS_EXCESS, GA_EXCESS = (40, 60, 200), (60, 40, 200)
closed_rich, closed_poor = D_closed(AS_EXCESS), D_closed(GA_EXCESS)
assert abs(closed_rich - D(0.0)) < 1e-6
assert abs(closed_poor - D(H_f)) < 1e-6
change = closed_rich - closed_poor
assert abs(change - H_f) < 1e-6
slope = (D(-0.2) - D(-0.5)) / 0.3
assert abs(slope + 1) < 1e-9
crossing = brentq(D, H_f, 0.0)
assert abs(crossing - closed_rich) < 1e-6

# Metal compounds: moderately reactive model metal
H_MAs, H_MGa = -0.30, -0.20
reactive = BASE + [((0, 1, 1), E_M + E_As + H_MAs), ((1, 0, 1), E_M + E_Ga + H_MGa)]
reactive_rich = D_closed(AS_EXCESS, reactive)
reactive_poor = D_closed(GA_EXCESS, reactive)
reactive_width = reactive_poor - reactive_rich
assert abs(reactive_width - (H_MAs + H_MGa - H_f)) < 1e-6
assert abs(reactive_rich - D(H_MAs)) < 1e-6
assert abs(reactive_poor - D(H_f - H_MGa)) < 1e-6

# Aluminium: rough formation enthalpy of AlAs; GaAs is consumed by the metal
H_AlAs = -1.2
with_AlAs = BASE + [((0, 1, 1), E_M + E_As + H_AlAs)]
energy_reacted, amounts = bulk_minimum([1, 1, 1], with_AlAs)
exchange_energy = energy_reacted - (E_GaAs + E_M)
assert amounts[3] < 1e-7 and exchange_energy < 0
assert H_AlAs < H_f                          # upper limit below lower: no window

# Vibrations: Debye free energy by quadrature over the mode density
THETA = {"GaAs": 340.0, "Ga": 320.0, "As": 280.0}   # rough Debye temperatures, K


def debye_free_energy(theta, T):
    def integrand(x):
        if x == 0.0:
            return 0.0
        return 9 * x**2 * kB * (theta * x / 2 + T * np.log(-np.expm1(-theta * x / T)))
    return quad(integrand, 0, 1)[0]


def vibrational_shift(T):
    return (2 * debye_free_energy(THETA["GaAs"], T)
            - debye_free_energy(THETA["Ga"], T) - debye_free_energy(THETA["As"], T))


for T in (300.0, 800.0):
    classical = 3 * kB * T * np.log(THETA["GaAs"]**2 / (THETA["Ga"] * THETA["As"]))
    # the leading quantum correction to the classical limit is about 1 meV at 300 K
    assert abs(vibrational_shift(T) - classical) < 0.002

T_hot = 800.0
latent_Ga, T_melt = 0.06, 303.0              # rough: eV per atom, K
melting_shift = latent_Ga * (T_hot / T_melt - 1)
vib_300, vib_800 = vibrational_shift(300.0), vibrational_shift(T_hot)
width_300 = -H_f - vib_300
width_800 = -H_f - vib_800 - melting_shift
assert 0 < width_800 < width_300 < -H_f

# Arsenic vapour (As4, ideal gas) above solid As, and a growth-chamber pressure
L_As4, T_sub, p_chamber = 1.5, 890.0, 1e-5   # rough: eV per As4, K; Torr
p_sat = 760 * np.exp(-L_As4 / kB * (1 / T_hot - 1 / T_sub))
dmu_chamber = kB * T_hot / 4 * np.log(p_chamber / p_sat)
assert H_f < dmu_chamber < 0

a_nm = 0.565                                # rough GaAs lattice constant
area = a_nm**2 / 2
change_SI = change * e / (area * 1e-18)
pV = atm * a_nm**3 / 4 * 1e-27 / e
assert pV < 1e-3


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Energy of solid Ga per atom (input)", E_Ga)
show("Energy of solid As per atom (input)", E_As)
show("Energy of bulk GaAs per formula unit", E_GaAs)
show("Energy of bulk metal per atom", E_M)
show("Formation enthalpy of GaAs", H_f)
print("Layer-bond inputs, eV per cell: Ga-As", PAIR[frozenset(("Ga", "As"))],
      " M-M", PAIR[frozenset(("M",))], " M-As", PAIR[frozenset(("M", "As"))],
      " M-Ga", PAIR[frozenset(("M", "Ga"))], " M in-layer", ONSITE["M"])
print("As-terminated supercell, atoms Ga, As, M:", n_As.astype(int).tolist())
print("Ga-terminated supercell, atoms Ga, As, M:", n_Ga.astype(int).tolist())
show("As-terminated supercell energy", stack_energy(cell_As))
show("Ga-terminated supercell energy", stack_energy(cell_Ga))
show("Excess As per interface, As-terminated", x_As, "atoms", 1)
show("Excess As per interface, Ga-terminated", x_Ga, "atoms", 1)
show("Raw As count difference per interface", raw_As_difference, "atoms", 1)
show("dmu at As-rich limit", abs(round(dmu_rich, 6)))
show("dmu at As-poor limit", dmu_poor)
show("gamma As-terminated, As-rich, per cell", gamma(cell_As, 0.0))
show("gamma Ga-terminated, As-rich, per cell", gamma(cell_Ga, 0.0))
show("gamma As-terminated, As-poor, per cell", gamma(cell_As, H_f))
show("gamma Ga-terminated, As-poor, per cell", gamma(cell_Ga, H_f))
show("D As-rich, closed system, per cell", closed_rich)
show("D As-poor, closed system, per cell", closed_poor)
show("Change of D, As-poor to As-rich, per cell", change)
show("Slope dD/dmu_As", slope, "(dimensionless)")
show("Crossing of the two terminations at dmu", crossing)
show("GaAs lattice constant (rough input)", a_nm, "nm")
show("Area of 1x1 cell", area, "nm^2", 4)
show("Change of D per area", change_SI, "J/m^2", 2)
show("Model metal: formation enthalpy of MAs (input)", H_MAs, digits=2)
show("Model metal: formation enthalpy of MGa (input)", H_MGa, digits=2)
show("Model metal: reduced width of range", reactive_width)
show("AlAs formation enthalpy (rough input)", H_AlAs, digits=1)
show("Al + GaAs -> AlAs + Ga reaction energy", exchange_energy, digits=2)
print("Debye temperatures (rough inputs), K:", THETA)
show("Vibrational reduction of width at 300 K", vib_300)
show("Vibrational reduction of width at 800 K", vib_800)
show("Latent heat of Ga per atom (rough input)", latent_Ga, digits=2)
show("Melting temperature of Ga (rough input)", T_melt, "K", 0)
show("Reduction of width by liquid Ga at 800 K", melting_shift)
show("Width of range at 300 K", width_300, digits=2)
show("Width of range at 800 K", width_800, digits=2)
show("Sublimation energy per As4 (rough input)", L_As4, digits=1)
show("Sublimation temperature at 760 Torr (rough input)", T_sub, "K", 0)
show("As4 saturation pressure at 800 K (rough)", p_sat, "Torr", 0)
print(f"As4 chamber pressure (input): {p_chamber:.0e} Torr")
show("dmu at chamber pressure and 800 K", dmu_chamber, digits=2)
show("D at that dmu, static interface energies", D(dmu_chamber), digits=2)
print(f"Pressure-volume term at 1 atm per GaAs: {pV:.1e} eV")
print("all assertions hold")
```

Running it gives:

```
Energy of solid Ga per atom (input): -2.800 eV
Energy of solid As per atom (input): -3.000 eV
Energy of bulk GaAs per formula unit: -6.540 eV
Energy of bulk metal per atom: -3.400 eV
Formation enthalpy of GaAs: -0.740 eV
Layer-bond inputs, eV per cell: Ga-As -3.27  M-M -2.0  M-As -2.0  M-Ga -1.8  M in-layer -4.8
As-terminated supercell, atoms Ga, As, M: [4, 5, 10]
Ga-terminated supercell, atoms Ga, As, M: [7, 6, 14]
As-terminated supercell energy: -62.160 eV
Ga-terminated supercell energy: -88.440 eV
Excess As per interface, As-terminated: 0.5 atoms
Excess As per interface, Ga-terminated: -0.5 atoms
Raw As count difference per interface: -0.5 atoms
dmu at As-rich limit: 0.000 eV
dmu at As-poor limit: -0.740 eV
gamma As-terminated, As-rich, per cell: 0.500 eV
gamma Ga-terminated, As-rich, per cell: 0.970 eV
gamma As-terminated, As-poor, per cell: 0.870 eV
gamma Ga-terminated, As-poor, per cell: 0.600 eV
D As-rich, closed system, per cell: -0.470 eV
D As-poor, closed system, per cell: 0.270 eV
Change of D, As-poor to As-rich, per cell: -0.740 eV
Slope dD/dmu_As: -1.000 (dimensionless)
Crossing of the two terminations at dmu: -0.470 eV
GaAs lattice constant (rough input): 0.565 nm
Area of 1x1 cell: 0.1596 nm^2
Change of D per area: -0.74 J/m^2
Model metal: formation enthalpy of MAs (input): -0.30 eV
Model metal: formation enthalpy of MGa (input): -0.20 eV
Model metal: reduced width of range: 0.240 eV
AlAs formation enthalpy (rough input): -1.2 eV
Al + GaAs -> AlAs + Ga reaction energy: -0.46 eV
Debye temperatures (rough inputs), K: {'GaAs': 340.0, 'Ga': 320.0, 'As': 280.0}
Vibrational reduction of width at 300 K: 0.021 eV
Vibrational reduction of width at 800 K: 0.053 eV
Latent heat of Ga per atom (rough input): 0.06 eV
Melting temperature of Ga (rough input): 303 K
Reduction of width by liquid Ga at 800 K: 0.098 eV
Width of range at 300 K: 0.72 eV
Width of range at 800 K: 0.59 eV
Sublimation energy per As4 (rough input): 1.5 eV
Sublimation temperature at 760 Torr (rough input): 890 K
As4 saturation pressure at 800 K (rough): 84 Torr
As4 chamber pressure (input): 1e-05 Torr
dmu at chamber pressure and 800 K: -0.27 eV
D at that dmu, static interface energies: -0.20 eV
Pressure-volume term at 1 atm per GaAs: 2.9e-05 eV
all assertions hold
```
